# Why Fluorescence near a Gold Sphere Peaks at a Finite Distance: verification in Python

```python
"""Fluorescence of a radial dipole near a metal sphere: S = K * q / q0.

Result under test: S has its maximum at a finite distance, because the
excitation enhancement K stays finite at contact while absorption by high
multipoles diverges as 1/distance**3 and destroys the quantum yield q.
Symbols: a_n = electric Mie coefficients, k = vacuum wavenumber,
rho = k * (distance of molecule from sphere centre), q0 = intrinsic yield.
Rates are in units of the free radiative rate; time factor exp(-i omega t).
The permittivity is a rounded model value of the rough size of gold in the red.
"""
import numpy as np
import mpmath as mp
from scipy.optimize import minimize_scalar
from scipy.special import eval_legendre, spherical_jn, spherical_yn

mp.mp.dps = 30
RADIUS = 40.0          # nm
WAVELENGTH = 650.0     # nm
EPS = -12.0 + 1.2j
K_WAVE = 2 * np.pi / WAVELENGTH


def bessel_j(z, top):
    """Spherical j_0..j_top by downward recurrence."""
    start = top + 30
    values = [mp.mpf(0)] * (start + 2)
    values[start] = mp.mpf(1)
    for n in range(start, 0, -1):
        values[n - 1] = (2 * n + 1) / z * values[n] - values[n + 1]
    j0 = mp.sin(z) / z
    j1 = j0 / z - mp.cos(z) / z
    scale = j0 / values[0] if abs(j0) > abs(j1) else j1 / values[1]
    return [v * scale for v in values[:top + 1]]


def hankel(z, top):
    """Outgoing spherical h_0..h_top by upward recurrence."""
    h0 = -1j * mp.exp(1j * z) / z
    values = [h0, h0 * (1 / z - 1j)]
    for n in range(1, top):
        values.append((2 * n + 1) / z * values[n] - values[n - 1])
    return values


def mie_electric(size, eps, top):
    """Electric Mie coefficients; entry 0 is an unused zero."""
    x = mp.mpf(size)
    m = mp.sqrt(mp.mpc(eps))
    y = m * x
    jx, jy, hx = bessel_j(x, top), bessel_j(y, top), hankel(x, top)
    result = [mp.mpc(0)]
    for n in range(1, top + 1):
        psi, dpsi = x * jx[n], x * jx[n - 1] - n * jx[n]
        xi, dxi = x * hx[n], x * hx[n - 1] - n * hx[n]
        inner, dinner = y * jy[n], y * jy[n - 1] - n * jy[n]
        result.append((m * dpsi * inner - psi * dinner)
                      / (m * dxi * inner - xi * dinner))
    return result


SPHERE = mie_electric(K_WAVE * RADIUS, EPS, 3000)


def radial_factors(rho, coefficients):
    """(j_n - a_n h_n) / rho for n = 1, 2, ..."""
    top = min(int(rho) + 25, len(coefficients) - 1)
    z = mp.mpf(rho)
    j, h = bessel_j(z, top), hankel(z, top)
    return np.array([complex((j[n] - coefficients[n] * h[n]) / z)
                     for n in range(1, top + 1)])


def radial_field(factors, cosine):
    """Radial field over incident amplitude, in-plane polarization."""
    total = 0j
    for n, factor in enumerate(factors, start=1):
        slope = n * (eval_legendre(n - 1, cosine)
                     - cosine * eval_legendre(n, cosine)) / (1 - cosine**2)
        total = total - (1j)**(n + 1) * (2*n + 1) * slope * factor
    return np.sqrt(1 - cosine**2) * total


def excitation(distance):
    factors = radial_factors(K_WAVE * (RADIUS + distance), SPHERE)
    return float(abs(radial_field(factors, 0.0))**2)


def radiative_rate(distance):
    factors = radial_factors(K_WAVE * (RADIUS + distance), SPHERE)
    n = np.arange(1, len(factors) + 1)
    return float(1.5 * np.sum(n * (n + 1) * (2*n + 1) * abs(factors)**2))


def absorption_modes(distance):
    """Absorption rate of each multipole n = 1, 2, ..."""
    top = min(3000, max(25, int(18 * RADIUS / distance)))
    z = mp.mpf(K_WAVE * (RADIUS + distance))
    h = hankel(z, top)
    return np.array([float(1.5 * n * (n + 1) * (2*n + 1)
                           * (SPHERE[n].real - abs(SPHERE[n])**2)
                           * abs(h[n] / z)**2) for n in range(1, top + 1)])


def total_rate(distance):
    """Total rate from the scattered field acting back on the dipole."""
    top = max(25, int(18 * RADIUS / distance))
    z = mp.mpf(K_WAVE * (RADIUS + distance))
    h = hankel(z, top)
    back = mp.fsum([n * (n + 1) * (2*n + 1) * (SPHERE[n] * h[n]**2).real
                    for n in range(1, top + 1)])
    return float(1 - 1.5 * back / z**2)


def quantum_yield(distance, intrinsic=1.0, dipole_loss_only=False):
    radiated = radiative_rate(distance)
    modes = absorption_modes(distance)
    absorbed = modes[0] if dipole_loss_only else modes.sum()
    return radiated / (radiated + absorbed + (1 - intrinsic) / intrinsic)


def signal(distance, intrinsic=1.0, dipole_loss_only=False):
    return (excitation(distance) / intrinsic
            * quantum_yield(distance, intrinsic, dipole_loss_only))


def absorption_by_volume(distance, top=45):
    """Ohmic loss integrated over the sphere, from solved boundary conditions."""
    x = K_WAVE * RADIUS
    rho = K_WAVE * (RADIUS + distance)
    m = np.sqrt(EPS)
    orders = np.arange(1, top + 1)
    amplitude = np.zeros(top, dtype=complex)
    for i, n in enumerate(orders):
        j, dj = spherical_jn(n, x), spherical_jn(n, x, derivative=True)
        h = j + 1j * spherical_yn(n, x)
        dh = dj + 1j * spherical_yn(n, x, derivative=True)
        inner = spherical_jn(n, m * x)
        dinner = spherical_jn(n, m * x, derivative=True)
        matrix = np.array([[dh + h / x, dinner + inner / (m * x)],
                           [h, m * inner]])
        transmitted = np.linalg.solve(matrix, np.array([dj + j / x, j]))[1]
        source = spherical_jn(n, rho) + 1j * spherical_yn(n, rho)
        amplitude[i] = transmitted * (2*n + 1) * source / rho
    nodes, weights = np.polynomial.legendre.leggauss(60)
    s, ws = x * (nodes + 1) / 2, x * weights / 2
    n = orders[:, None]
    inside = spherical_jn(n, m * s[None, :])
    slope = spherical_jn(n, m * s[None, :], derivative=True)
    legendre = eval_legendre(n, nodes[None, :])
    dlegendre = n * (eval_legendre(n - 1, nodes[None, :])
                     - nodes * legendre) / (1 - nodes**2)
    over = inside / (m * s)
    e_r = (n * (n + 1) * amplitude[:, None] * over).T @ legendre
    e_t = -((amplitude[:, None] * (slope + over)).T
            @ (np.sqrt(1 - nodes**2) * dlegendre))
    density = abs(e_r)**2 + abs(e_t)**2
    return float(0.75 * EPS.imag * (ws * s**2) @ density @ weights)


# Plane-wave expansion against the free wave itself.
free = radial_factors(0.7, [mp.mpc(0)] * 40)
for c in (-0.6, 0.0, 0.35):
    assert abs(radial_field(free, c)
               - np.sqrt(1 - c*c) * np.exp(0.7j * c)) < 1e-11

# Absorption: multipole formula, energy balance and volume integral.
absorbed_10 = absorption_modes(10.0).sum()
volume_10 = absorption_by_volume(10.0)
balance_10 = total_rate(10.0) - radiative_rate(10.0)
assert abs(volume_10 / absorbed_10 - 1) < 1e-5
assert abs(balance_10 / absorbed_10 - 1) < 1e-5

# Radiation: average response to plane waves from all directions.
cosines, cos_weights = np.polynomial.legendre.leggauss(60)
response = radial_field(
    radial_factors(K_WAVE * (RADIUS + 10.0), SPHERE), cosines)
reciprocal_10 = 0.75 * np.sum(cos_weights * abs(response)**2)
assert abs(reciprocal_10 / radiative_rate(10.0) - 1) < 1e-9

# Very small sphere: electrostatic excitation at contact.
tiny_size = K_WAVE * 1.0
tiny = radial_factors(tiny_size, mie_electric(tiny_size, EPS, 10))
tiny_k = float(abs(radial_field(tiny, 0.0))**2)
static_k = abs(1 + 2 * (EPS - 1) / (EPS + 2))**2
assert abs(tiny_k / static_k - 1) < 0.01

# Electrostatic multipole sum and flat-surface limit (finite-size corrections).
orders = np.arange(1, 1000)
static_sum = 1.5 / (K_WAVE * 42.0)**3 * np.sum(
    (orders + 1)**2 * (40.0 / 42.0)**(2*orders + 1)
    * (orders * (EPS - 1) / (orders * EPS + orders + 1)).imag)
static_ratio = static_sum / absorption_modes(2.0).sum()
assert abs(static_ratio - 1) < 0.03
image_loss = ((EPS - 1) / (EPS + 1)).imag


def flat_loss(distance):
    return 0.375 * image_loss / (K_WAVE * distance)**3


flat_ratio = flat_loss(0.5) / absorption_modes(0.5).sum()
assert abs(flat_ratio - 1) < 0.02

# Limits of the signal.
contact_k = excitation(0.0)
assert abs(excitation(0.25) / contact_k - 1) < 0.06
contact_power = np.log2(signal(0.5) / signal(0.25))
assert 2.8 < contact_power < 3.05
far_signal = signal(2000.0)
assert abs(far_signal - 1) < 0.01

# Opposing trends and the finite-distance maximum.
grid = np.arange(1.0, 61.0)
k_grid = np.array([excitation(d) for d in grid])
q_grid = np.array([quantum_yield(d) for d in grid])
dipole_grid = np.array([signal(d, dipole_loss_only=True) for d in grid])
s_grid = k_grid * q_grid
assert np.all(np.diff(k_grid) < 0)
assert np.all(np.diff(q_grid) > 0)
assert 0 < np.argmax(s_grid) < len(grid) - 1 and s_grid.max() > 1
assert np.argmax(dipole_grid) == 0


def find_peak(intrinsic):
    found = minimize_scalar(lambda d: -signal(d, intrinsic),
                            bounds=(2.0, 40.0), method="bounded",
                            options={"xatol": 1e-3})
    return float(found.x), float(-found.fun)


peak, peak_signal = find_peak(1.0)
peak_low, peak_low_signal = find_peak(0.1)
assert peak_signal >= s_grid.max() - 1e-6
assert peak_low < peak


def log_slopes(distance, step=0.05):
    return [float(np.log(f(distance + step) / f(distance - step)) / (2*step))
            for f in (excitation, quantum_yield)]


slopes = {d: log_slopes(d) for d in (5.0, peak, 30.0)}
assert sum(slopes[5.0]) > 0 > sum(slopes[30.0])
assert abs(sum(slopes[peak])) < 1e-3

# High multipoles radiate little of the power they remove from a wave.
fractions = [float(abs(SPHERE[n])**2 / SPHERE[n].real) for n in (1, 2, 3)]
assert fractions[0] > 10 * fractions[1] > 10 * fractions[2]
modes_5 = absorption_modes(5.0)
half_order = int(np.searchsorted(np.cumsum(modes_5), modes_5.sum() / 2)) + 1
assert half_order > 1

print(f"sphere diameter: {2 * RADIUS:.0f} nm")
print(f"wavelength: {WAVELENGTH:.0f} nm")
print(f"model permittivity: {EPS.real:.1f} + {EPS.imag:.1f} i")
print(f"size parameter k a: {K_WAVE * RADIUS:.4f}")
print(f"Im[(eps-1)/(eps+1)]: {image_loss:.5f}")
print(f"K at contact, this sphere: {contact_k:.2f}")
print(f"K at contact, electrostatic formula: {static_k:.2f}")
print(f"K at contact, 1 nm radius sphere: {tiny_k:.2f}")
print("rates in units of free radiative rate; yields for q0 = 1")
print("d/nm     K   G_rad   G_abs      q      S  n=1 share  S(n=1 loss)")
for d in (1.0, 2.0, 5.0, 10.0, peak, 20.0, 30.0, 60.0):
    modes = absorption_modes(d)
    print(f"{d:5.2f} {excitation(d):6.3f} {radiative_rate(d):6.3f} "
          f"{modes.sum():9.3f} {quantum_yield(d):7.4f} {signal(d):6.3f} "
          f"{modes[0] / modes.sum():8.4f} "
          f"{signal(d, dipole_loss_only=True):8.3f}")
print(f"peak for q0 = 1: d = {peak:.2f} nm, S = {peak_signal:.3f}")
print(f"peak for q0 = 0.1: d = {peak_low:.2f} nm, S = {peak_low_signal:.3f}")
print(f"q at the q0 = 0.1 peak: {quantum_yield(peak_low, 0.1):.4f}")
for d, (slope_k, slope_q) in slopes.items():
    print(f"log slopes at {d:.2f} nm: K {slope_k:+.4f}, q {slope_q:+.4f} per nm")
for n, fraction in enumerate(fractions, start=1):
    print(f"radiated fraction of extinction, n = {n}: {fraction:.3e}")
print(f"multipole order reaching half the absorption at 5 nm: {half_order}")
print(f"absorption at 10 nm, multipole sum: {absorbed_10:.6f}")
print(f"absorption at 10 nm, volume integral: {volume_10:.6f}")
print(f"absorption at 10 nm, total minus radiated: {balance_10:.6f}")
print(f"radiation at 10 nm, multipole sum: {radiative_rate(10.0):.6f}")
print(f"radiation at 10 nm, plane-wave average: {reciprocal_10:.6f}")
print(f"electrostatic / full absorption at 2 nm: {static_ratio:.4f}")
print(f"flat-surface / full absorption at 0.5 nm: {flat_ratio:.4f}")
print(f"flat-surface absorption at 5 nm: {flat_loss(5.0):.2f}")
print(f"power of d in S between 0.25 and 0.5 nm: {contact_power:.3f}")
print(f"S at 2000 nm: {far_signal:.5f}")
print("done: every assertion held")
```

Printed output:

```
sphere diameter: 80 nm
wavelength: 650 nm
model permittivity: -12.0 + 1.2 i
size parameter k a: 0.3867
Im[(eps-1)/(eps+1)]: 0.01960
K at contact, this sphere: 17.27
K at contact, electrostatic formula: 12.90
K at contact, 1 nm radius sphere: 12.91
rates in units of free radiative rate; yields for q0 = 1
d/nm     K   G_rad   G_abs      q      S  n=1 share  S(n=1 loss)
 1.00 15.512 15.448  8187.928  0.0019  0.029   0.0006   11.797
 2.00 13.998 13.940  1033.347  0.0133  0.186   0.0041   10.735
 5.00 10.557 10.508    69.178  0.1319  1.392   0.0413    8.298
10.00  7.110  7.069     9.475  0.4273  3.038   0.1664    5.814
13.63  5.607  5.567     3.962  0.5842  3.276   0.2689    4.706
20.00  4.000  3.960     1.338  0.7474  2.989   0.4274    3.495
30.00  2.738  2.698     0.410  0.8680  2.377   0.6034    2.508
60.00  1.568  1.530     0.046  0.9706  1.522   0.8345    1.529
peak for q0 = 1: d = 13.63 nm, S = 3.276
peak for q0 = 0.1: d = 9.28 nm, S = 19.805
q at the q0 = 0.1 peak: 0.2645
log slopes at 5.00 nm: K -0.0880, q +0.4290 per nm
log slopes at 13.63 nm: K -0.0605, q +0.0605 per nm
log slopes at 30.00 nm: K -0.0308, q +0.0090 per nm
radiated fraction of extinction, n = 1: 6.369e-01
radiated fraction of extinction, n = 2: 1.573e-02
radiated fraction of extinction, n = 3: 6.541e-05
multipole order reaching half the absorption at 5 nm: 10
absorption at 10 nm, multipole sum: 9.474983
absorption at 10 nm, volume integral: 9.474981
absorption at 10 nm, total minus radiated: 9.474983
radiation at 10 nm, multipole sum: 7.068698
radiation at 10 nm, plane-wave average: 7.068698
electrostatic / full absorption at 2 nm: 0.9963
flat-surface / full absorption at 0.5 nm: 0.9974
flat-surface absorption at 5 nm: 65.10
power of d in S between 0.25 and 0.5 nm: 2.920
S at 2000 nm: 1.00074
done: every assertion held
```
